\section*{Four-electron repulsion between a ligand lone pair and a filled metal orbital}

\section{Definitions and conventions}

Let $M$ be a metal orbital and $L$ a lone-pair orbital of a ligand. Both are real and normalized, and neither is a multiple of the other. One fixed, spin-free one-electron Hamiltonian $h$ acts on both. Define
\begin{equation}
\begin{aligned}
e_M&=\langle M|h|M\rangle, & e_L&=\langle L|h|L\rangle, & e&=\tfrac12(e_M+e_L),\\
S&=\langle M|L\rangle, & b&=\langle M|h|L\rangle, & |S|&<1 .
\end{aligned}
\end{equation}
The site energies belong to the complete $h$, so they already contain the field of the partner. The coupling $b$ is the full matrix element, from which no multiple of $S$ has been subtracted.

The total energy is taken as the sum of one-electron energies. The four-electron interaction energy $\Delta E_4$ is this sum with both orbitals doubly filled, minus $2e_M+2e_L=4e$. A positive value means repulsion. Explicit electron-electron terms, changes of $h$ on contact, nuclear repulsion and other orbitals lie outside this model; some of them are sized in the last section.

\section{The interaction energy}

\paragraph{Lemma 1 (sum of the levels).} The two molecular levels $E_-\le E_+$ formed from $M$ and $L$ satisfy
\begin{equation}
E_-+E_+=\frac{2(e-bS)}{1-S^2}. \label{sum}
\end{equation}

\emph{Proof.} Write $\psi=c_MM+c_LL$ and require that $(h-E)\psi$ be orthogonal to both $M$ and $L$:
\begin{equation}
\begin{aligned}
(e_M-E)c_M+(b-ES)c_L&=0,\\
(b-ES)c_M+(e_L-E)c_L&=0. \label{rows}
\end{aligned}
\end{equation}
A solution other than $c_M=c_L=0$ needs a vanishing determinant,
\begin{equation}
p(E)\equiv(e_M-E)(e_L-E)-(b-ES)^2=0. \label{sec}
\end{equation}
Multiplying out both terms gives
\begin{equation}
e_Me_L-(e_M+e_L)E+E^2-b^2+2bSE-S^2E^2=0,
\end{equation}
and collecting powers of $E$, with $e_M+e_L=2e$,
\begin{equation}
(1-S^2)E^2-2(e-bS)E+e_Me_L-b^2=0. \label{quad}
\end{equation}
The sum of the roots of a quadratic is minus the linear coefficient divided by the quadratic one, which is \eqref{sum}. $\square$

\paragraph{Theorem.} With both orbitals doubly filled,
\begin{equation}
\boxed{\;\Delta E_4=\frac{4S(Se-b)}{1-S^2}\;} \label{main}
\end{equation}
for equal or unequal site energies. The interaction is repulsive if and only if $S(Se-b)>0$. When the orbital signs are chosen so that $S>0$, this condition reads $b<Se$.

\emph{Proof.} Four electrons fill both levels twice. By Lemma 1,
\begin{align}
\Delta E_4&=2(E_-+E_+)-4e
=\frac{4(e-bS)}{1-S^2}-\frac{4e(1-S^2)}{1-S^2}\\
&=\frac{4(e-bS-e+eS^2)}{1-S^2}
=\frac{4S(Se-b)}{1-S^2}.
\end{align}
The denominator is positive because $|S|<1$, so the numerator fixes the sign. For $S>0$, division by $S$ gives $b<Se$. $\square$

The difference $e_M-e_L$ enters each level separately through the product $e_Me_L$ in \eqref{quad}, but not their sum. At fixed $e$, $b$ and $S$, moving the two sites apart in energy leaves $\Delta E_4$ unchanged.

\paragraph{Remark (signs and energy zero).} Replacing $L$ by $-L$ changes the signs of both $S$ and $b$, and \eqref{main} is unaffected. Adding a constant $c$ to $h$ gives $e\to e+c$ and $b\to b+cS$, so that
\begin{equation}
Se-b\;\to\;S(e+c)-(b+cS)=Se-b .
\end{equation}
The sign of $b$ alone therefore has no physical meaning; the criterion compares $b$ with $Se$.

\section{Where the repulsion comes from}

\paragraph{Proposition 1 (antisymmetry).} For two electrons of the same spin, the antisymmetric function made from $M$ and $L$ has energy $2(e-bS)/(1-S^2)$. The simple product $M(1)L(2)$ has energy $2e$.

\emph{Proof.} Let $\Phi=M(1)L(2)-L(1)M(2)$. Each squared term contributes 1 to the norm, and each of the two cross terms contributes $-S^2$, so $\langle\Phi|\Phi\rangle=2-2S^2$. For $h(1)+h(2)$, each squared term gives $e_M+e_L=2e$. Each cross term gives
\begin{equation}
-\big(\langle M|h|L\rangle\langle L|M\rangle+\langle M|L\rangle\langle L|h|M\rangle\big)=-2bS .
\end{equation}
The energy is therefore $(4e-4bS)/(2-2S^2)=2(e-bS)/(1-S^2)$. The simple product has norm 1 and energy $e_M+e_L$. $\square$

The four electrons form one such pair for each spin. Twice the antisymmetric energy minus $4e$ reproduces \eqref{main}, whereas the simple products give zero. Within this model the interaction is thus a consequence of the Pauli principle acting on overlapping orbitals.

\paragraph{Proposition 2 (displaced charge).} Each orbital keeps a gross (Mulliken) population of 2, and the overlap population is $-4S^2/(1-S^2)$.

\emph{Proof.} Put the coefficients of the two molecular orbitals in the columns of a square matrix $C$, and let $\sigma$ be the overlap matrix. Orthonormality, $C^{T}\sigma C=1$, gives $\sigma=(C^T)^{-1}C^{-1}$ and hence $CC^T=\sigma^{-1}$. The density matrix of the filled pair is
\begin{equation}
D=2CC^T=2\sigma^{-1}=\frac{2}{1-S^2}\begin{pmatrix}1&-S\\-S&1\end{pmatrix}.
\end{equation}
Since $D\sigma=2\cdot1$, both gross populations are 2. The overlap population is $2D_{ML}S=-4S^2/(1-S^2)$. $\square$

Relative to the superposed density $2M^2+2L^2$, the density changes by
\begin{equation}
\Delta\rho=\frac{2}{1-S^2}\left[S^2(M^2+L^2)-2S\,ML\right],
\end{equation}
because $2/(1-S^2)-2=2S^2/(1-S^2)$. Its integral is zero, since $2S^2-2S^2=0$. An amount $q=4S^2/(1-S^2)$ of electrons leaves the normalized distribution $ML/S$ and returns to the two orbitals in equal shares. Equation \eqref{main} can be written in the same terms:
\begin{equation}
\Delta E_4=q\left(e-\frac{b}{S}\right). \label{charge}
\end{equation}
Here $b/S$ acts as the energy per electron of the overlap distribution and $e$ as that of the orbitals. Repulsion means that $b/S$ lies below $e$. This compares matrix elements and not local energies of electrons between the atoms: the kinetic part of $b/S$ can be negative, whereas the mean kinetic energy of an electron in an orbital cannot.

\section{Levels, phases and other fillings}

From here on $S>0$, and $x=b-Se$.

\paragraph{Equal sites.} If $e_M=e_L=e$, the in-phase and out-of-phase combinations have energies $(e+b)/(1+S)$ and $(e-b)/(1-S)$. Subtracting $e$ gives the shifts
\begin{equation}
\frac{e+b-e-eS}{1+S}=\frac{x}{1+S},\qquad
\frac{e-b-e+eS}{1-S}=-\frac{x}{1-S}.
\end{equation}
For $x<0$ the in-phase level falls and the out-of-phase level rises by more, because $1-S<1+S$. Relative to the same number of electrons at energy $e$,
\begin{align}
\Delta E_2&=\frac{2x}{1+S},\\
\Delta E_3&=\frac{2x}{1+S}-\frac{x}{1-S}
=\frac{x(2-2S-1-S)}{1-S^2}=\frac{x(1-3S)}{1-S^2},\\
\Delta E_4&=\frac{2x}{1+S}-\frac{2x}{1-S}=-\frac{4Sx}{1-S^2}.
\end{align}
With $x<0$, two electrons attract, three attract if $S<1/3$, and four repel. For equal sites and small overlap, one hole in the pair is thus enough to turn repulsion into attraction.

\paragraph{Proposition 3 (phase of the lower orbital).} Let $e_<=\min(e_M,e_L)$ and $b\ne Se_<$. The lower molecular orbital is in-phase if and only if $b<Se_<$.

\emph{Proof.} From \eqref{sec}, $p(e_<)=-(b-Se_<)^2<0$. The coefficient of $E^2$ in $p$ is positive, so $p$ is negative only between its roots and $E_-<e_<<E_+$. The first row of \eqref{rows} gives
\begin{equation}
\frac{c_L}{c_M}=-\frac{e_M-E_-}{b-E_-S},
\end{equation}
whose numerator $e_M-E_-$ is positive. If $b>Se_<$, then $b-E_-S>b-e_<S>0$ and the ratio is negative. If $b<Se_<$, then $b/S$ lies below both site energies and
\begin{equation}
p(b/S)=(e_M-b/S)(e_L-b/S)>0 .
\end{equation}
So $b/S$ lies outside the roots; since it is below $e_<<E_+$, it is below $E_-$. Then $b-E_-S<0$ and the ratio is positive. $\square$

For unequal sites there is a window $Se_<<b<Se$ in which the filled pair still repels although its lower orbital is out-of-phase. The phase of the lower orbital is therefore not a substitute for the criterion $b<Se$.

These rules were tested on 2000 random pairs with site energies between $-15$ and $-5$ eV, $S$ between 0.02 and 0.6, and $b/S$ within 8 eV of $e$. Direct diagonalization agreed with \eqref{main} and with both sign rules. There were 1010 repulsive and 990 attractive pairs, and 211 of the repulsive ones lay in the window. The near-even division reflects the symmetric choice of $b/S$ about $e$ and says nothing about real molecules.

\section{When the lone pair repels}

\paragraph{Symmetry.} If $M$ and $L$ belong to different symmetry types of the complex, then $S=b=0$ and $\Delta E_4=0$. In an axially symmetric metal-ligand unit, a $\sigma$ lone pair can interact with a filled $d_{z^2}$ orbital along the axis, but not with $d_{xz}$, $d_{yz}$, $d_{xy}$ or $d_{x^2-y^2}$.

\paragraph{An estimate of the coupling.} Overlap is necessary for repulsion but not sufficient; $b$ must also lie below $Se$. The Wolfsberg-Helmholz estimate $b=KSe$ gives $Se-b=-(K-1)Se$ and
\begin{equation}
\Delta E_4=-\frac{4(K-1)e\,S^2}{1-S^2}. \label{wh}
\end{equation}
For bound orbitals ($e<0$) and $K>1$ this is positive, and it grows as $S^2$ at small overlap. Unlike \eqref{main}, the estimate depends on the energy zero, because $b=KSe$ does not transform as $b\to b+cS$ unless $K=1$. The zero is taken here as the vacuum level.

\paragraph{A case where overlapping filled orbitals attract.} Consider one dimension with $\hbar=m=1$, normalized orbitals proportional to $\exp[-(x\pm1.2)^2/2]$ and the potential $-2e^{-(x+1.2)^2}-3e^{-(x-1.2)^2}$, where $x$ now denotes position. The two-particle determinant, evaluated on a grid, gives $\Delta E_4=0.136$ in model units. With the orbitals held fixed and a barrier $6e^{-(x/0.5)^2}$ added, it gives $-0.300$. Both values agree with \eqref{main}, and the simple product gives zero in both cases.

The reversal follows from \eqref{charge}. The product of the two Gaussians is proportional to $e^{-x^2}$, which is centred on the barrier, while the orbital densities are centred 1.2 away from it. The barrier therefore raises $b/S$ more than $e$, and here by enough to change the sign. Expelling charge from the overlap region then lowers the energy.

\paragraph{An empty metal orbital.} A real metal centre may also offer an empty orbital $A$, with energy $e_A>e_L$, overlap $S_A$ and coupling $b_A$ to $L$. For $L$ and $A$ alone, put $E=e_L+\delta$ in the secular equation:
\begin{equation}
-\delta(e_A-e_L-\delta)=(b_A-S_Ae_L-S_A\delta)^2 .
\end{equation}
For weak mixing, $\delta$ is dropped beside $e_A-e_L$, and $S_A\delta$ beside $b_A-S_Ae_L$. Two electrons then gain
\begin{equation}
2\delta\simeq-\frac{2(b_A-S_Ae_L)^2}{e_A-e_L}. \label{don}
\end{equation}
The statement for a ligand therefore has two levels. Its lone pair repels a filled metal orbital when the two overlap and $b<Se$. Whether the ligand as a whole is repelled depends on the sum of this term and all the others, among them donation and electrostatic attraction.

\section{Worked example: an amine facing a copper(I) 3d shell}

The parameters are round, illustrative values for an amine lone pair facing the filled 3d shell of a copper(I) deposition precursor: $e_M=-12$ eV, $e_L=-10$ eV, $S=0.10$ and $K=1.75$. They are not calculated for a particular complex. The field of a positive metal centre lowers the lone-pair energy and can place it below the 3d level. With the estimate $b=KSe$, the repulsion depends on the site energies only through their mean $e$, but the donation treated below also depends on the gap between the lone pair and the acceptor. For the values chosen, $e=-11$ eV and
\begin{equation}
b=1.75\times0.10\times(-11)=-1.925\ \text{eV},\qquad Se=-1.100\ \text{eV}.
\end{equation}
Since $b<Se$, the pair repels:
\begin{equation}
\Delta E_4=\frac{4\times0.10\times0.825}{0.99}=0.333\ \text{eV}=32\ \text{kJ/mol}.
\end{equation}
The levels are $-12.222$ and $-9.611$ eV. The lower falls by 0.222 eV and the upper rises by 0.389 eV; twice the difference is again 0.333 eV. Because $b$ is also below $Se_<=-1.2$ eV, the lower orbital is in-phase.

With the other inputs held fixed, $K=1.50$ gives 0.22 eV and $K=2.00$ gives 0.44 eV, in proportion to $K-1$. Doubling $S$ to 0.20 gives 1.375 eV, slightly more than four times the original value because $1-S^2$ falls from 0.99 to 0.96. For these inputs the result thus runs from about 0.2 to 1.4 eV, chiefly because of the overlap, so 0.333 eV is an illustration and not a prediction.

\paragraph{Donation.} Add an empty 4s-like orbital with $e_A=-6$ eV and $S_A=0.30$, taken as orthogonal to $M$ and uncoupled from it. The same estimate gives $b_A=1.75\times0.30\times(-8)=-4.2$ eV, and \eqref{don} becomes
\begin{equation}
-\frac{2(-4.2+3.0)^2}{4}=-0.72\ \text{eV}.
\end{equation}
Diagonalizing the $L$-$A$ pair gives $-0.58$ eV, so the weak-mixing formula overestimates the gain by about a quarter of that value. In the full three-orbital problem, adding $A$ changes the energy by $-0.69$ eV. This is larger in magnitude than the pair value, so the filled-shell repulsion and the pair donation are not simply additive. The net orbital interaction is
\begin{equation}
0.333-0.688=-0.355\ \text{eV}=-34\ \text{kJ/mol}.
\end{equation}
If $S_A$ is varied, with $b_A$ following in proportion and all else fixed, the net interaction vanishes at $S_A=0.195$. Below this value the filled-shell repulsion wins; above it, up to the 0.30 used here, donation does.

\paragraph{Comparison with the real case.} Copper(I) has a filled 3d shell and an empty 4s orbital, so the two-orbital model omits an acceptor that the real ion possesses. For the present numbers, this omission alone moves the result from $+0.33$ to $-0.36$ eV. Electrostatics matters at least as much. A charge of $+1$ on the metal, 0.20 nm from a ligand with a dipole moment of 1.5 D and a polarizability volume of 0.0020 nm$^3$, gives
\begin{equation}
-\frac{e_0\mu}{4\pi\varepsilon_0R^2}=-1.12\ \text{eV},\qquad
-\frac{e_0^2\alpha'}{2(4\pi\varepsilon_0)R^4}=-0.90\ \text{eV},
\end{equation}
where $e_0$ is the elementary charge, $\mu$ the dipole moment directed for attraction, $\alpha'$ the polarizability volume and $R$ the distance. These are undamped point estimates at a bonding distance, where the charge clouds overlap, so they show a scale and should not be added to the orbital terms as a bond energy. In a precursor the other ligands reduce the metal charge; half the charge would halve the first term and quarter the second.

The displaced charge gives a crude scale for the neglected electron-electron response. By Proposition 2 it is 0.040 electrons, and its Coulomb energy with one elementary charge at 0.20 nm is 0.29 eV, comparable to $\Delta E_4$ itself. The charge is moved rather than removed, so the actual change is a difference of such energies. Thermal excitation of the electrons is negligible here: at 400 K, $k_BT=0.034$ eV, about a hundredth of the gap between the upper filled level and the bare acceptor. The entropy of binding a ligand is a separate matter and is not treated.

For these parameters the filled 3d orbital reduces the orbital stabilization from 0.58 eV, the value for the ligand and acceptor alone, to 0.36 eV. It does not by itself decide whether the ligand binds. With the estimate $b=KSe$, and at fixed donation and electrostatics, a smaller overlap between the lone pair and the filled orbital strengthens the bond. Changing the ligand or the geometry usually alters all three together, so this rule cannot be applied to the overlap alone. The remaining values are listed in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Metal site energy: -12.00 eV
Ligand site energy: -10.00 eV
Mean site energy e: -11.00 eV
Overlap S: 0.10 (no unit)
Wolfsberg-Helmholz K: 1.75 (no unit)
Coupling b: -1.925 eV
Threshold S*e: -1.100 eV
Difference S*e - b: 0.825 eV
Lower level: -12.2222 eV
Upper level: -9.6111 eV
Shift of lower level: -0.2222 eV
Shift of upper level: 0.3889 eV
Four-electron repulsion: 0.3333 eV
Four-electron repulsion: 32.2 kJ/mol
Overlap population: -0.0404 electrons
Repulsion with K = 1.50: 0.222 eV
Repulsion with K = 2.00: 0.444 eV
Repulsion with S = 0.20: 1.375 eV
Acceptor site energy: -6.00 eV
Acceptor-ligand overlap: 0.30 (no unit)
Acceptor-ligand coupling: -4.200 eV
Donation, weak-mixing estimate: -0.720 eV
Donation, ligand-acceptor pair: -0.578 eV
Energy change on adding acceptor: -0.688 eV
Net three-orbital interaction: -0.355 eV
Net three-orbital interaction: -34.3 kJ/mol
Acceptor overlap at zero net energy: 0.195 (no unit)
Metal-ligand distance: 0.20 nm
Metal point charge: +1 elementary charge
Ligand dipole: 1.5 D
Ligand polarizability volume: 0.0020 nm^3
Ion-dipole energy: -1.12 eV
Ion-induced-dipole energy: -0.90 eV
Coulomb scale of displaced charge: 0.29 eV
Temperature: 400 K
Thermal energy kT: 0.0345 eV
Grid test, no barrier: 0.1364 model energy units
Grid test, with barrier: -0.3002 model energy units
Random pairs, repulsive: 1010 cases
Random pairs, attractive: 990 cases
Repulsive with out-of-phase lower orbital: 211 cases
\end{verbatim}
